# Layer sums for the local field in a polarized simple-cubic slab: verification in Python

```python
# Result under test: in a wide simple-cubic slab of equal point dipoles p
# along the normal z, with no free charge, the local field deep inside
# tends to -2 P/(3 eps0), where P = p/a^3 and a is the lattice constant.
# Reduced field F = E_local / (P/(4 pi eps0)); the target is -8 pi/3.
# Lengths in the lattice sums are in units of a.
# T(z): reduced field of one layer at height z above a dipole of that layer.
# S0: sum of 1/rho^3 over the other sites of a site's own layer.
# tau(n): sum of T(l) over l >= n, the layers missing beyond a surface.
import numpy as np
from scipy.constants import epsilon_0, e, k
from scipy.linalg import toeplitz

pi = np.pi
TARGET = -8 * pi / 3


def quadrant(radius):
    """Squared distances of one quadrant of the disc, centre left out."""
    n = int(radius)
    m2 = np.arange(1, n + 1, dtype=float)[:, None] ** 2
    n2 = np.arange(0, n + 1, dtype=float)[None, :] ** 2
    rho2 = (m2 + n2).ravel()
    return rho2[rho2 <= radius ** 2]


def disc_sum(z, rho2):
    """Dipole field summed directly over the sites of a finite disc."""
    r2 = rho2 + z * z
    total = 4 * np.sum((2 * z * z - rho2) / (r2 * r2 * np.sqrt(r2)))
    return total + (2 / abs(z) ** 3 if z != 0 else 0.0)


R_BIG = 1500.5
RHO2_BIG = quadrant(R_BIG)


def layer_direct(z):
    """Disc sum plus the continuum remainder outside the disc."""
    tail = -2 * pi * R_BIG ** 2 / (R_BIG ** 2 + z * z) ** 1.5
    return disc_sum(z, RHO2_BIG) + tail


h = np.arange(-12, 13)
G_ABS = np.sqrt(h[:, None] ** 2 + h[None, :] ** 2).ravel()
G_ABS = G_ABS[G_ABS > 0]


def layer_fourier(z):
    return 4 * pi ** 2 * np.sum(G_ABS * np.exp(-2 * pi * G_ABS * z))


def tau(n):
    return sum(layer_fourier(l) for l in range(n, n + 12))


# Layer sums: real space against Fourier space
N = 25
direct = np.array([layer_direct(float(l)) for l in range(N)])
S0 = -direct[0]
fourier = np.array([layer_fourier(l) for l in range(1, N)])
# tolerance: lattice points near the disc edge leave noise below 1e-6
assert np.max(np.abs(direct[1:] - fourier)) < 1e-6

# Potential step across one dipole layer, from the direct potential sum
z_probe = 3.0
r2 = RHO2_BIG + z_probe ** 2
phi = 4 * np.sum(z_probe / (r2 * np.sqrt(r2))) + 1 / z_probe ** 2
phi += 2 * pi * z_probe / np.sqrt(R_BIG ** 2 + z_probe ** 2)
potential_step = 2 * phi
assert abs(potential_step - 4 * pi) < 1e-5

# Complete slab: field at every layer, from direct sums only
profile = toeplitz(direct).sum(axis=1)
predicted = np.array([TARGET - tau(j) - tau(N + 1 - j)
                      for j in range(1, N + 1)])
assert np.max(np.abs(profile - predicted)) < 5e-6
centre = profile[N // 2]
assert abs(centre - TARGET) < 5e-6
decay = tau(2) / tau(3)
assert abs(decay / np.exp(2 * pi) - 1) < 0.02

# Cube of lattice points: its sum vanishes by symmetry
c = np.arange(-10, 11, dtype=float)
X, Y, Z = np.meshgrid(c, c, c, indexing="ij")
rr = X ** 2 + Y ** 2 + Z ** 2
keep = rr > 0
cube_sum = np.sum((3 * Z[keep] ** 2 - rr[keep]) / rr[keep] ** 2.5)
assert abs(cube_sum) < 1e-10

# Continuum integral over the slab outside the cube, by quadrature
node, weight = np.polynomial.legendre.leggauss(40)
u, wu = (node + 1) / 2, weight / 2
PHI, ZZ, U = np.meshgrid(u * pi / 4, u / 2, u, indexing="ij")
W = (wu[:, None, None] * pi / 4) * (wu[None, :, None] / 2) * wu
edge = 0.5 / np.cos(PHI)
rho = edge / U
dens = (2 * ZZ ** 2 - rho ** 2) / (rho ** 2 + ZZ ** 2) ** 2.5
outside = 16 * np.sum(W * dens * rho * edge / U ** 2)
assert abs(outside - TARGET) < 1e-8


# Finite width: flat disc and long needle, direct sums without remainder
def disc_formula(thickness, radius):
    return TARGET + 4 * pi * thickness / np.hypot(thickness, 2 * radius)


q = quadrant(300.5)
flat = disc_sum(0.0, q) + 2 * sum(disc_sum(float(l), q)
                                  for l in range(1, 13))
# tolerance: the rim of the disc is a jagged lattice edge
assert abs(flat - disc_formula(25, 300.5)) < 1e-3
q = quadrant(30.5)
needle = disc_sum(0.0, q) + 2 * sum(disc_sum(float(l), q)
                                    for l in range(1, 3001))
assert abs(needle - disc_formula(6001, 30.5)) < 1e-3
assert abs(needle - 4 * pi / 3) < 2e-3


# Tetragonal strain at fixed P, and the position halfway between dipoles
def strained(ratio, layer):
    s = sum(layer(l * ratio) for l in range(1, 7))
    return ratio * (-S0 + 2 * s) / (4 * pi)


ratio = 1.01
strain_factor = strained(ratio, layer_fourier)
assert abs(strain_factor - strained(ratio, layer_direct)) < 1e-6
oxygen = 2 * sum(layer_fourier(l + 0.5) for l in range(8)) / (4 * pi)
oxygen_direct = 2 * sum(layer_direct(l + 0.5) for l in range(8)) / (4 * pi)
assert abs(oxygen - oxygen_direct) < 1e-6

# Polarizable sites: coupled layers solved as a linear system
eps_b = 5.0
x = 3 * (eps_b - 1) / (eps_b + 2)      # site polarizability/(eps0 a^3)
M = 401
column = np.zeros(M)
column[0] = -S0
column[1:25] = fourier
K = toeplitz(column) / (4 * pi)
source = np.ones(M)
open_P = np.linalg.solve(np.eye(M) - x * K, source)[M // 2]
short_K = K + np.ones((M, M)) / M      # plates cancel the total voltage
short_P = np.linalg.solve(np.eye(M) - x * short_K, source)[M // 2]
assert abs(open_P - 1 / (1 + 2 * x / 3)) < 1e-6
# tolerance: surface layers shift the mean by a term of order 1/M
assert abs(short_P * (1 - x / 3) - 1) < 5e-3
assert abs(open_P / short_P * eps_b - 1) < 5e-3
induced = x * open_P                   # response to unit applied field
assert abs(1 / (1 - induced) - eps_b) < 1e-4

# Worked example
a = 0.40e-9
P = 0.25
L = N * a
E_dep = -P / epsilon_0
E_loc = centre * P / (4 * pi * epsilon_0)
assert abs(E_loc / (-2 * P / (3 * epsilon_0)) - 1) < 1e-6
MV = 1e8                               # V/m in one MV/cm
gap = 3.2
breakdown = 3.0
width = 1e-6
T_use = 300.0
wide = disc_formula(L, width / 2) / (4 * pi)
dipole = P * a ** 3
energy = -dipole * E_loc / e

print(f"lattice constant a = {a*1e9:.2f} nm")
print(f"polarization P = {P*100:.1f} uC/cm2")
print(f"layers N = {N}, thickness = {L*1e9:.1f} nm")
print(f"own-layer sum S0 = {S0:.5f} (reduced)")
for l in (1, 2, 3):
    print(f"layer field T({l}) = {layer_fourier(l):.4e} (reduced)")
print(f"T(1) by direct sum = {direct[1]:.6f} (reduced)")
print(f"sum of T(l), l>=1 = {tau(1):.6f} (reduced)")
print(f"potential step of a layer / 4 pi = {potential_step/(4*pi):.6f}")
print(f"centre field, direct sum = {centre:.5f} (reduced)")
print(f"target -8 pi/3 = {TARGET:.5f} (reduced)")
print(f"integral outside cube = {outside:.5f} (reduced)")
for j in (1, 2, 3):
    f = predicted[j - 1]
    print(f"layer {j}: E_loc eps0/P = {f/(4*pi):.6f}, "
          f"excess = {100*(f/TARGET-1):.2e} %")
print(f"tau(2)/tau(3) = {decay:.1f}, exp(2 pi) = {np.exp(2*pi):.1f}")
print(f"flat disc, 25 layers, R=300.5 a: F = {flat:.4f} (reduced)")
print(f"same disc by formula: F = {disc_formula(25, 300.5):.4f} (reduced)")
print(f"needle, 6001 layers, R=30.5 a: F = {needle:.4f} (reduced)")
print(f"needle limit 4 pi/3 = {4*pi/3:.4f} (reduced)")
print(f"depolarizing field = {E_dep/MV:.1f} MV/cm")
print(f"Lorentz field = {P/(3*epsilon_0)/MV:.1f} MV/cm")
print(f"local field at centre = {E_loc/MV:.1f} MV/cm")
print(f"local field at centre = {E_loc*1e-9:.2f} V/nm")
print(f"local field, surface layer = "
      f"{profile[0]*P/(4*pi*epsilon_0)/MV:.1f} MV/cm")
print(f"local field, full screening = {(E_loc+P/epsilon_0)/MV:.1f} MV/cm")
print(f"screened fraction at zero local field = {-centre/(4*pi):.4f}")
print(f"bare voltage across film = {-E_dep*L:.1f} V")
print(f"rough breakdown field (input) = {breakdown:.1f} MV/cm")
print(f"depolarizing/breakdown field = {-E_dep/MV/breakdown:.0f}")
print(f"rough band gap (input) = {gap:.1f} eV")
print(f"formal length gap/(e field), under one layer so not a real thickness = {gap/(-E_dep)*1e9:.3f} nm")
print(f"background permittivity (input) = {eps_b:.1f}")
print(f"site polarizability x = {x:.4f}")
print(f"open/shorted P, layer solve = {open_P/short_P:.4f}")
print(f"open-circuit P with background, thick-film limit = {P*100/eps_b:.2f} uC/cm2")
print(f"depolarizing field with background, thick-film limit = {E_dep/eps_b/MV:.1f} MV/cm")
print(f"local field with background, thick-film limit = {E_loc/eps_b/MV:.1f} MV/cm")
print(f"strain c/a = {ratio:.2f}: E_loc eps0/P = {strain_factor:.4f}")
print(f"strain changes local field by "
      f"{100*(strain_factor/(TARGET/(4*pi))-1):.2f} %")
print(f"film width (input) = {width*1e6:.1f} um")
print(f"finite width: E_loc eps0/P = {wide:.4f}")
print(f"finite width changes local field by "
      f"{100*(wide/(TARGET/(4*pi))-1):.2f} %")
print(f"axial oxygen position: E eps0/P = {oxygen:.4f}")
print(f"axial oxygen position: E = {oxygen*P/epsilon_0/MV:.0f} MV/cm")
print(f"dipole per cell = {dipole/e*1e9:.4f} e nm")
print(f"dipole energy -p E_loc = {energy:.3f} eV")
print(f"energy per cell of the slab = {energy/2:.3f} eV")
print(f"kT at {T_use:.0f} K = {k*T_use/e:.4f} eV")
print("all tests passed")
```

Output:

```
lattice constant a = 0.40 nm
polarization P = 25.0 uC/cm2
layers N = 25, thickness = 10.0 nm
own-layer sum S0 = 9.03362 (reduced)
layer field T(1) = 3.2746e-01 (reduced)
layer field T(2) = 5.5498e-04 (reduced)
layer field T(3) = 1.0290e-06 (reduced)
T(1) by direct sum = 0.327465 (reduced)
sum of T(l), l>=1 = 0.328021 (reduced)
potential step of a layer / 4 pi = 1.000000
centre field, direct sum = -8.37758 (reduced)
target -8 pi/3 = -8.37758 (reduced)
integral outside cube = -8.37758 (reduced)
layer 1: E_loc eps0/P = -0.692770, excess = 3.92e+00 %
layer 2: E_loc eps0/P = -0.666711, excess = 6.64e-03 %
layer 3: E_loc eps0/P = -0.666667, excess = 1.23e-05 %
tau(2)/tau(3) = 539.3, exp(2 pi) = 535.5
flat disc, 25 layers, R=300.5 a: F = -7.8553 (reduced)
same disc by formula: F = -7.8553 (reduced)
needle, 6001 layers, R=30.5 a: F = 4.1881 (reduced)
needle limit 4 pi/3 = 4.1888 (reduced)
depolarizing field = -282.4 MV/cm
Lorentz field = 94.1 MV/cm
local field at centre = -188.2 MV/cm
local field at centre = -18.82 V/nm
local field, surface layer = -195.6 MV/cm
local field, full screening = 94.1 MV/cm
screened fraction at zero local field = 0.6667
bare voltage across film = 282.4 V
rough breakdown field (input) = 3.0 MV/cm
depolarizing/breakdown field = 94
rough band gap (input) = 3.2 eV
formal length gap/(e field), under one layer so not a real thickness = 0.113 nm
background permittivity (input) = 5.0
site polarizability x = 1.7143
open/shorted P, layer solve = 0.2001
open-circuit P with background, thick-film limit = 5.00 uC/cm2
depolarizing field with background, thick-film limit = -56.5 MV/cm
local field with background, thick-film limit = -37.6 MV/cm
strain c/a = 1.01: E_loc eps0/P = -0.6767
strain changes local field by 1.50 %
film width (input) = 1.0 um
finite width: E_loc eps0/P = -0.6567
finite width changes local field by -1.50 %
axial oxygen position: E eps0/P = 1.7272
axial oxygen position: E = 488 MV/cm
dipole per cell = 0.0999 e nm
dipole energy -p E_loc = 1.880 eV
energy per cell of the slab = 0.940 eV
kT at 300 K = 0.0259 eV
all tests passed
```
